# Fano Profile of One Discrete State Coupled to One Continuum: a numerical check

```python
"""Fano profile of one discrete state coupled to one continuum.

Result under test, at each energy E inside the continuum:
    |<Psi_E|T|i>|^2 / t_E^2 = (q + eps)^2 / (1 + eps^2)
    eps = (E - E_phi - F) / (Gamma/2),   Gamma = 2 pi V_E^2
    F   = P int V_E'^2 / (E - E') dE'
    q   = [<phi|T|i> + P int V_E' t_E' / (E - E') dE'] / (pi V_E t_E)
phi: discrete state of energy E_phi; psi_E: energy-normalized continuum;
V_E = <psi_E|H|phi>; t_E = <psi_E|T|i>; Psi_E: eigenstate of the full H.
Energies are in eV, discrete dipole amplitudes in e a0.
The independent road is diagonalization of a finely discretized continuum.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import dawsn

BAND_TOP = 10.0
HALF_BAND = BAND_TOP / 2
E_PHI = 7.5
V0_SQ = 0.04
T_PHI = 0.3
T0 = 0.5
TILT = -0.5
HBAR = constants.hbar / constants.e * 1e15  # eV fs


def reduced(E):
    return (E - HALF_BAND) / HALF_BAND


def coupling_sq(E, scale=1.0):
    return scale * V0_SQ * (1 - reduced(E)**2)


def dipole(E):
    x = reduced(E)
    return T0 * np.sqrt(1 - x**2) * (1 + TILT * x)


def pv_kernel(E):
    x = reduced(E)
    return (1 - x**2) * np.log((1 + x) / (1 - x)) + 2 * x


def shift(E, scale=1.0):
    return scale * V0_SQ * pv_kernel(E)


def shift_slope(E, scale=1.0):
    x = reduced(E)
    return scale * V0_SQ / HALF_BAND * (4 - 2 * x * np.log((1 + x) / (1 - x)))


def indirect_dipole(E, scale=1.0):
    x = reduced(E)
    bracket = (1 + TILT * x) * pv_kernel(E) - 4 * TILT / 3
    return np.sqrt(scale * V0_SQ) * T0 * bracket


def epsilon(E, scale=1.0):
    return (E - E_PHI - shift(E, scale)) / (np.pi * coupling_sq(E, scale))


def q_parameter(E, scale=1.0):
    # The direct amplitude scales with V so that q stays nearly fixed.
    total = np.sqrt(scale) * T_PHI + indirect_dipole(E, scale)
    return total / (np.pi * np.sqrt(coupling_sq(E, scale)) * dipole(E))


def profile(q, eps):
    return (q + eps)**2 / (1 + eps**2)


def discrete_weight(E):
    v2 = coupling_sq(E)
    return v2 / ((E - E_PHI - shift(E))**2 + (np.pi * v2)**2)


def resonance(scale=1.0):
    return brentq(lambda E: E - E_PHI - shift(E, scale), 6.0, 9.0)


# Principal-value integrals: closed forms against Cauchy quadrature.
for energy in (2.0, 6.1, 7.5, 8.3):
    numeric_shift = -quad(coupling_sq, 0, BAND_TOP,
                          weight='cauchy', wvar=energy)[0]
    numeric_indirect = -quad(lambda E: np.sqrt(coupling_sq(E)) * dipole(E),
                             0, BAND_TOP, weight='cauchy', wvar=energy)[0]
    assert abs(numeric_shift - shift(energy)) < 1e-8
    assert abs(numeric_indirect - indirect_dipole(energy)) < 1e-8
    h = 1e-4
    difference = (shift(energy + h) - shift(energy - h)) / (2 * h)
    assert abs(difference - shift_slope(energy)) < 1e-7

# Product of two principal values, smeared with three Gaussians.
# Staggered grids realize the principal value by symmetric cancellation.
step = 0.1
grid_a = np.arange(-8, 8, step)
grid_b = grid_a + step / 2


def f_test(x):
    return np.exp(-(x - 0.3)**2)


def g_test(x):
    return np.exp(-(x + 0.5)**2)


def h_test(x):
    return np.exp(-x**2)


def h_transform(x):
    return 2 * np.sqrt(np.pi) * dawsn(x)


a_minus_b = grid_a[:, None] - grid_b[None, :]
h_sum = step * (h_test(grid_b)[None, :] / a_minus_b).sum(axis=1)
assert np.max(np.abs(h_sum - h_transform(grid_a))) < 1e-8
f_pv = step * (f_test(grid_a)[:, None] / a_minus_b).sum(axis=0)
g_pv = step * (g_test(grid_a)[:, None] / a_minus_b).sum(axis=0)
product_side = step * np.sum(h_test(grid_b) * f_pv * g_pv)
regular_side = step**2 * np.sum(
    f_test(grid_a)[:, None] * g_test(grid_b)[None, :]
    * (h_transform(grid_a)[:, None] - h_transform(grid_b)[None, :])
    / (-a_minus_b))
delta_side = np.pi**2 * step * np.sum(
    f_test(grid_a) * g_test(grid_a) * h_test(grid_a))
assert abs(product_side - regular_side - delta_side) < 1e-7

# Resonance parameters from the derived formulas.
E_res = resonance()
v2_res = coupling_sq(E_res)
gamma = 2 * np.pi * v2_res
slope = shift_slope(E_res)
gamma_corrected = gamma / (1 - slope)
q_res = q_parameter(E_res)
lifetime = HBAR / gamma_corrected

# Completeness: with no bound state, phi is spread over the continuum only.
weight_sum = quad(discrete_weight, 0, BAND_TOP, limit=400,
                  points=[E_res - gamma, E_res, E_res + gamma])[0]
assert abs(weight_sum - 1) < 1e-6

# Full diagonalization with a discretized continuum.
n_levels = 2000
spacing = BAND_TOP / n_levels
bare = (np.arange(n_levels) + 0.5) * spacing
hamiltonian = np.diag(np.concatenate(([E_PHI], bare)))
row = np.sqrt(coupling_sq(bare) * spacing)
hamiltonian[0, 1:] = row
hamiltonian[1:, 0] = row
levels, vectors = np.linalg.eigh(hamiltonian)
assert levels[0] > 0 and levels[-1] < BAND_TOP
amplitudes = np.concatenate(([T_PHI], dipole(bare) * np.sqrt(spacing)))
transition = amplitudes @ vectors
phi_part = vectors[0]
local_spacing = np.gradient(np.arange(len(levels)), levels)**-1
local_spacing[1:-1] = (levels[2:] - levels[:-2]) / 2

window = np.abs(levels - E_res) < 5 * gamma
E_win = levels[window]
eps_win = epsilon(E_win)
ratio_matrix = (transition[window]**2 / local_spacing[window]
                / dipole(E_win)**2)
ratio_formula = profile(q_parameter(E_win), eps_win)
profile_error = np.max(np.abs(ratio_matrix - ratio_formula))
assert profile_error < 1e-3
weight_matrix = phi_part[window]**2 / local_spacing[window]
weight_error = np.max(np.abs(weight_matrix - discrete_weight(E_win)))
assert weight_error < 1e-3 * discrete_weight(E_res)

# Phase shift: displacement of each level from the uncoupled ladder.
theta = np.pi * (E_win - bare[0]) / spacing
phase_error = np.max(np.abs(eps_win * np.sin(theta) - np.cos(theta))
                     / np.sqrt(1 + eps_win**2))
assert phase_error < 1e-3

# Zero of the transition amplitude.
zero_formula = brentq(lambda E: q_parameter(E) + epsilon(E),
                      E_res - 3 * gamma, E_res)
relative_amplitude = transition[window] / phi_part[window]
assert np.all(np.diff(relative_amplitude) > 0)
zero_matrix = np.interp(0.0, relative_amplitude, E_win)
assert abs(zero_matrix - zero_formula) < 1e-4

# Maximum of the profile at constant q.
top = minimize_scalar(lambda e: -profile(q_res, e), bounds=(-1, 3),
                      method='bounded', options={'xatol': 1e-9})
assert abs(top.x - 1 / q_res) < 1e-5
assert abs(-top.fun - (1 + q_res**2)) < 1e-8

# Decay of phi, from the matrix eigenstates alone.
times = np.array([1.0, 3.0]) * lifetime
survival = np.array([abs(np.sum(phi_part**2 * np.exp(-1j * levels * t / HBAR)))**2
                     for t in times])
gamma_decay = HBAR * np.log(survival[0] / survival[1]) / (times[1] - times[0])
assert abs(gamma_decay / gamma_corrected - 1) < 5e-3
assert abs(gamma_decay / gamma - 1) > 1e-2


def constant_parameter_error(scale):
    center = resonance(scale)
    width = (2 * np.pi * coupling_sq(center, scale)
             / (1 - shift_slope(center, scale)))
    e = np.linspace(-4, 4, 801)
    E = center + e * width / 2
    q0 = q_parameter(center, scale)
    full = dipole(E)**2 * profile(q_parameter(E, scale), epsilon(E, scale))
    constant = dipole(center)**2 * profile(q0, e)
    return np.max(np.abs(full - constant)) / (dipole(center)**2 * (1 + q0**2))


error_full = constant_parameter_error(1.0)
error_quarter = constant_parameter_error(0.25)
assert error_quarter < 0.35 * error_full

print(f"continuum: 0 to {BAND_TOP:.1f} eV; E_phi = {E_PHI:.3f} eV")
print(f"V_E^2 at band centre = {V0_SQ:.3f} eV")
print(f"direct amplitude <phi|T|i> = {T_PHI:.3f} e a0")
print(f"t_E at band centre = {T0:.3f} e a0/sqrt(eV); tilt = {TILT:.2f}")
print(f"shift F at E_phi = {shift(E_PHI):.5f} eV")
print(f"resonance energy E_r = {E_res:.5f} eV")
print(f"x at E_r = {reduced(E_res):.5f}")
print(f"shift F at E_r = {shift(E_res):.5f} eV")
print(f"V^2 at E_r = {v2_res:.6f} eV")
print(f"V at E_r = {np.sqrt(v2_res):.5f} sqrt(eV)")
print(f"Gamma = 2 pi V^2 at E_r = {gamma:.5f} eV")
print(f"slope F' at E_r = {slope:.5f}")
print(f"corrected width Gamma/(1-F') = {gamma_corrected:.5f} eV")
print(f"width from matrix decay = {gamma_decay:.5f} eV")
print(f"lifetime hbar/corrected width = {lifetime:.4f} fs")
print(f"survival at 1 and 3 lifetimes = {survival[0]:.5f}, {survival[1]:.5f}")
print(f"t_E at E_r = {dipole(E_res):.5f} e a0/sqrt(eV)")
print(f"indirect amplitude at E_r = {indirect_dipole(E_res):.5f} e a0")
print(f"<Phi|T|i> at E_r = {T_PHI + indirect_dipole(E_res):.5f} e a0")
print(f"q at E_r = {q_res:.4f}")
print(f"q from direct amplitude alone = "
      f"{T_PHI / (np.pi * np.sqrt(v2_res) * dipole(E_res)):.4f}")
print(f"constant-q maximum 1+q^2 = {1 + q_res**2:.4f} at eps = {1 / q_res:.4f}")
print(f"energy of that maximum = "
      f"{E_res + gamma_corrected / (2 * q_res):.5f} eV")
print(f"zero, constant parameters = "
      f"{E_res - q_res * gamma_corrected / 2:.5f} eV")
print(f"zero, energy-dependent formula = {zero_formula:.5f} eV")
print(f"zero, matrix = {zero_matrix:.5f} eV")
print(f"integral of a^2 over continuum = {weight_sum:.7f}")
print(f"matrix: {n_levels} continuum levels, spacing {spacing:.4f} eV")
print("E (eV)    eps       q(E)     ratio matrix  ratio formula")
for target in (-6, -3, -1, 0, 1 / q_res, 1, 3, 6):
    k = np.argmin(np.abs(eps_win - target))
    print(f"{E_win[k]:.5f}  {eps_win[k]:8.4f}  {q_parameter(E_win[k]):.4f}"
          f"  {ratio_matrix[k]:10.5f}  {ratio_formula[k]:10.5f}")
print(f"largest profile error in window = {profile_error:.1e}")
print(f"largest phase-condition error = {phase_error:.1e}")
print(f"PV product: left side = {product_side:.6f}")
print(f"PV product: regular part = {regular_side:.6f}")
print(f"PV product: delta part = {delta_side:.6f}")
print("constant-parameter error for |eps| <= 4, as fraction of 1+q^2 peak:")
print(f"  full V^2: {error_full:.4f}; V^2/4: {error_quarter:.4f}")
print("all assertions hold")
```

Output:

```
continuum: 0 to 10.0 eV; E_phi = 7.500 eV
V_E^2 at band centre = 0.040 eV
direct amplitude <phi|T|i> = 0.300 e a0
t_E at band centre = 0.500 e a0/sqrt(eV); tilt = -0.50
shift F at E_phi = 0.07296 eV
resonance energy E_r = 7.57467 eV
x at E_r = 0.51493
shift F at E_r = 0.07467 eV
V^2 at E_r = 0.029394 eV
V at E_r = 0.17145 sqrt(eV)
Gamma = 2 pi V^2 at E_r = 0.18469 eV
slope F' at E_r = 0.02262
corrected width Gamma/(1-F') = 0.18896 eV
width from matrix decay = 0.18890 eV
lifetime hbar/corrected width = 3.4833 fs
survival at 1 and 3 lifetimes = 0.38555, 0.05221
t_E at E_r = 0.31826 e a0/sqrt(eV)
indirect amplitude at E_r = 0.20528 e a0
<Phi|T|i> at E_r = 0.50528 e a0
q at E_r = 2.9476
q from direct amplitude alone = 1.7501
constant-q maximum 1+q^2 = 9.6884 at eps = 0.3393
energy of that maximum = 7.60672 eV
zero, constant parameters = 7.29618 eV
zero, energy-dependent formula = 7.30929 eV
zero, matrix = 7.30929 eV
integral of a^2 over continuum = 1.0000000
matrix: 2000 continuum levels, spacing 0.0050 eV
E (eV)    eps       q(E)     ratio matrix  ratio formula
6.91724   -5.9803  2.2363     0.38128     0.38128
7.26699   -3.0087  2.5745     0.01876     0.01876
7.47626   -1.0137  2.8188     1.60699     1.60698
7.57499    0.0034  2.9481     8.71108     8.71121
7.60451    0.3185  2.9887     9.92987     9.92996
7.66873    1.0234  3.0804     8.22565     8.22562
7.83801    3.0252  3.3472     4.00011     4.00011
8.05776    6.0154  3.7604     2.57002     2.57002
largest profile error in window = 1.3e-04
largest phase-condition error = 5.1e-08
PV product: left side = 0.986627
PV product: regular part = -6.298624
PV product: delta part = 7.285251
constant-parameter error for |eps| <= 4, as fraction of 1+q^2 peak:
  full V^2: 0.0426; V^2/4: 0.0101
all assertions hold
```
